# Appendix: Diagonal two-electron integrals in localised bases

Hartree atomic units are used and all functions are real. Two-electron integrals are in charge-cloud order,

$$(ij|mn)=\iint \chi_i(x)\chi_j(x)\,v(x,x')\,\chi_m(x')\chi_n(x')\,dx\,dx',$$

with a symmetric kernel $v$. The basis $\chi_1,\dots,\chi_N$ is orthonormal. Each function has a node $x_i$ and a positive weight $w_i$, and the sampling rule is

$$\int \chi_i(x)f(x)\,dx=\sqrt{w_i}\,f(x_i).\qquad\text{(S)}$$

A discrete variable representation (DVR) and a gausslet basis both enter through this rule. The functions $f$ to which it is applied are named in each problem.

## Problem 1. From sampling to a two-index interaction

Let (S) hold for the orbitals $\varphi_a$ and for their products $\varphi_a\varphi_b$, and let both lie in the span of the basis. Show that $(ab|cd)$ needs a two-index array alone.

**Solution.** The orbital coefficients are $c_i^a=\int\chi_i\varphi_a\,dx=\sqrt{w_i}\,\varphi_a(x_i)$. The coefficients of a product are

$$\int\chi_i\varphi_a\varphi_b\,dx=\sqrt{w_i}\,\varphi_a(x_i)\varphi_b(x_i)=\frac{c_i^a c_i^b}{\sqrt{w_i}} .$$

Inserting this expansion for both charge clouds gives

$$(ab|cd)=\sum_{im}c_i^ac_i^b\,V_{im}\,c_m^cc_m^d,\qquad V_{im}=\frac{1}{\sqrt{w_iw_m}}\iint\chi_i(x)\,v(x,x')\,\chi_m(x')\,dx\,dx'.$$

The general expansion is $\sum_{ijmn}c_i^ac_j^b(ij|mn)c_m^cc_n^d$. Under the stated premises it keeps its value when the integrals are replaced by

$$(ij|mn)\;\to\;\delta_{ij}\,\delta_{mn}\,V_{im}.$$

The replacement is thus justified for contractions with sampled orbitals; it is not a claim about each separate basis integral. The kernel itself was never sampled, so it may be singular at $x=x'$ as long as the double integral exists.

## Problem 2. Coulomb and exchange matrices

Let $P^\sigma_{ij}=\sum_{a}^{\rm occ}c_i^ac_j^a$ for spin $\sigma$, and $P=P^\alpha+P^\beta$. Find the Coulomb matrix $J$ and the exchange matrix $K^\sigma$, where the Fock matrix is $F^\sigma=h+J-K^\sigma$, and count the operations.

**Solution.** The definitions and the diagonal form give

$$J_{ij}=\sum_{mn}P_{mn}(ij|mn)=\delta_{ij}\sum_mV_{im}P_{mm},$$

$$K^\sigma_{ij}=\sum_{mn}P^\sigma_{mn}(im|nj)=\sum_{mn}P^\sigma_{mn}\,\delta_{im}\delta_{nj}V_{in}=V_{ij}P^\sigma_{ij}.$$

$J$ is diagonal, and its $N$ entries take $N$ products each. $K^\sigma$ is an element-by-element product with $N^2$ entries. Once $V$ and $P^\sigma$ are stored, both builds cost $O(N^2)$.

For a single occupied orbital of spin $\sigma$, $P^\sigma_{ij}=c_ic_j$, and

$$\sum_{ij}P^\sigma_{ij}K^\sigma_{ij}=\sum_{ij}c_i^2V_{ij}c_j^2=\sum_iP^\sigma_{ii}\sum_jV_{ij}P^\sigma_{jj}.$$

The self-repulsion of the orbital therefore cancels in the discrete energy for any $V$.

## Problem 3. The radial Poisson equation

For a radial density $\rho(r)$ that vanishes beyond $R$ and is $O(r^2)$ at the origin, define

$$y(r)=r\int_0^R\frac{r_<^k}{r_>^{k+1}}\rho(s)\,ds,\qquad r_<=\min(r,s),\quad r_>=\max(r,s).$$

Find its differential equation and boundary values.

**Solution.** Splitting the integral at $s=r$ gives $y=r^{-k}A+r^{k+1}B$ with

$$A(r)=\int_0^rs^k\rho\,ds,\qquad B(r)=\int_r^Rs^{-k-1}\rho\,ds.$$

In the first derivative the terms from the moving limits cancel, so $y'=-k\,r^{-k-1}A+(k+1)r^kB$. The second derivative is

$$y''=\frac{k(k+1)}{r^2}\,y-\frac{k\rho}{r}-\frac{(k+1)\rho}{r}.$$

Hence

$$T_k\,y=(2k+1)\frac{\rho}{r},\qquad T_k=-\frac{d^2}{dr^2}+\frac{k(k+1)}{r^2}.$$

The boundary values are $y(0)=0$ and $y(R)=M_k/R^k$, where $M_k=\int_0^Rs^k\rho\,ds$.

## Problem 4. The interaction matrix from an inverse

Take radial functions $\chi_i$ on $[0,R]$ that vanish at both ends and satisfy $\chi_i(r_j)=\delta_{ij}/\sqrt{w_i}$. Solve the equation of Problem 3 in this basis. Use (S) for the source $\rho/r$ and for $\chi_j/r^2$ in the centrifugal term, and the quadrature $\int_0^Rf\,dr=\sum_iw_if(r_i)$ for integrals over $\rho$.

**Solution.** The basis vanishes at $R$, but $y$ does not. Since $T_kr^{k+1}=0$, the boundary value can be carried by a separate term:

$$y(r)=\frac{M_k}{R^{2k+1}}\,r^{k+1}+\sum_ib_i\chi_i(r).$$

Let $p_j=w_j\rho(r_j)$ be the charge at node $j$. Projection onto $\chi_i$ gives

$$\sum_j[T_k]_{ij}b_j=(2k+1)\frac{p_i}{r_i\sqrt{w_i}},\qquad [T_k]_{ij}=\int_0^R\chi_i'\chi_j'\,dr+\frac{k(k+1)}{r_i^2}\delta_{ij}.$$

With $M_k=\sum_jp_jr_j^k$, the value at a node is

$$y(r_i)=\sum_j\left[\frac{(2k+1)[T_k^{-1}]_{ij}}{r_j\sqrt{w_iw_j}}+\frac{r_i^{k+1}r_j^k}{R^{2k+1}}\right]p_j.$$

The interaction of $\rho$ with itself is $\int\rho\,y/r\,dr=\sum_ip_i\,y(r_i)/r_i=\sum_{ij}p_iV^k_{ij}p_j$, so

$$\boxed{V^k_{ij}=\frac{(2k+1)\,[T_k^{-1}]_{ij}}{r_ir_j\sqrt{w_iw_j}}+\frac{(r_ir_j)^k}{R^{2k+1}}}$$

For an orbital product $\rho=u_au_b$ with $c_i^a=\sqrt{w_i}\,u_a(r_i)$, the node charge is $p_i=c_i^ac_i^b$. This is the contraction of Problem 1.

## Problem 5. A concrete DVR

Construct the functions of Problem 4 from $\phi_n(r)=\sqrt{2/R}\,\sin(n\pi r/R)$, $n=1,\dots,N$, and give $T_0$.

**Solution.** Set $h=R/(N+1)$, $r_i=ih$, $w_i=h$ and

$$U_{in}=\sqrt{\frac{2}{N+1}}\,\sin\frac{in\pi}{N+1},\qquad \chi_i(r)=\sum_{n=1}^NU_{in}\phi_n(r).$$

The discrete orthogonality of the sines makes $U$ an orthogonal matrix, so the $\chi_i$ are orthonormal. Because $\phi_n(r_j)=U_{jn}/\sqrt h$,

$$\chi_i(r_j)=\frac{1}{\sqrt h}\sum_nU_{in}U_{jn}=\frac{\delta_{ij}}{\sqrt h}.$$

For $f=\sum_nf_n\phi_n$ it follows that $\int\chi_if\,dr=\sum_nU_{in}f_n=\sqrt h\,f(r_i)$, which is (S) for every $f$ in the span. The derivatives of the $\phi_n$ are mutually orthogonal, and

$$[T_0]_{ij}=\sum_{n=1}^NU_{in}\left(\frac{n\pi}{R}\right)^2U_{jn}.$$

## Problem 6. The monopole integral of Li⁺

Place both electrons of Li⁺ in the hydrogenic orbital $u(r)=2Z^{3/2}re^{-Zr}$ with $Z=3$. Derive the repulsion integral in closed form and compare it with the DVR sum for $R=4\,a_0$.

**Solution.** The densities are spherical, so angular integration leaves the $k=0$ term of $1/r_{12}$. Define

$$F^k=\iint\rho(r)\frac{r_<^k}{r_>^{k+1}}\rho(s)\,dr\,ds,\qquad \rho=u^2=4Z^3r^2e^{-2Zr}.$$

The regions $r>s$ and $r<s$ contribute equally. For $k=0$ the outer integral is $\int_s^\infty\rho(r)\,dr/r=Z(1+2Zs)e^{-2Zs}$, and

$$F^0=8Z^4\int_0^\infty s^2(1+2Zs)e^{-4Zs}ds=8Z^4\left[\frac{2}{(4Z)^3}+\frac{12Z}{(4Z)^4}\right]=\frac{5Z}{8}.$$

For Li⁺ this is $1.8750\,E_h$.

In the DVR, $p_i=h\,u(r_i)^2$ and $F^0=\sum_{ij}p_iV^0_{ij}p_j$ with

$$V^0_{ij}=\frac{[T_0^{-1}]_{ij}}{h\,r_ir_j}+\frac1R.$$

The sampled orbital is not renormalised. The charge left outside the box is $(1+2ZR+2Z^2R^2)e^{-2ZR}=1.2 \times 10^{-8}$.

| $N$ | $h/a_0$ | $\sum_ip_i$ | $F^0/E_h$ | $(F^0-5Z/8)/E_h$ |
|---|---|---|---|---|
| 39 | 0.100 | 0.999475 | 1.87179 | −0.0032 |
| 79 | 0.0500 | 0.999966 | 1.87480 | −2.0 × 10⁻⁴ |

Halving the spacing reduces the magnitude of the deviation by a factor of 15.9.

The value for $k=0$ does not test the factor $2k+1$. The integral $F^1$ of the same density does, although it does not enter the energy of two s electrons. Its outer integral is $\int_s^\infty\rho(r)\,dr/r^2=2Z^2e^{-2Zs}$, so

$$F^1=16Z^5\int_0^\infty s^3e^{-4Zs}ds=\frac{3Z}{8},$$

or $1.125\,E_h$. With $[T_1]_{ij}=[T_0]_{ij}+2\delta_{ij}/r_i^2$, the finer grid gives $1.127\,E_h$. Replacing the factor 3 in $V^1$ by 1 would give $0.3781\,E_h$.

The Hartree–Fock repulsion energy follows from Problem 2. Each spin has $P^\sigma_{ij}=c_ic_j$ with $c_i^2=p_i$, so the Coulomb part is $\tfrac12\sum_{ij}(2p_i)V^0_{ij}(2p_j)=2F^0$. The exchange part, summed over both spins, is $-\tfrac12\cdot2F^0=-F^0$. Their sum is $F^0$, the repulsion of one electron pair.